# Carbon-vacancy formation energy across the stability range of SiC

## Problem

A carbon vacancy is made in a stoichiometric SiC crystal, that is, a crystal whose composition is 1:1 apart from a very small concentration of defects. The crystal may be in equilibrium with surroundings rich in carbon or rich in silicon. The charge state $q$ of the vacancy and the Fermi level are the same in both cases. By how much does the formation energy of the vacancy differ between the two extremes at which SiC is still stable? Express the answer through the formation enthalpy of the compound, and evaluate it for the model below.

Let $e(\mathrm{X})$ be the energy of the bulk phase X, per atom for an element and per formula unit for a compound. Each element is taken in its most stable form. Temperature is zero and pressure work is neglected, so enthalpies are energies. The formation enthalpy per formula unit is

$$
\Delta H = e(\mathrm{SiC})-e(\mathrm{Si})-e(\mathrm{C}),
$$

which is negative for a compound that is stable against its elements. SiC is taken to be the only compound of the two elements.

The model has round parameters, which are not data for real silicon carbide:

- $e(\mathrm{Si})=-5.0$ eV, $e(\mathrm{C})=-9.0$ eV, $e(\mathrm{SiC})=-14.6$ eV.
- A perfect supercell of 32 formula units has $E_{\rm bulk}=32\times(-14.6)=-467.2$ eV.
- The same cell with one carbon vacancy has $E_{\rm vac}(q)=-453.2$, $-462.8$ and $-472.2$ eV for $q=0$, $+1$ and $+2$.
- The valence-band edge is at $E_V=8.0$ eV, and the Fermi level lies $E_F=0.5$ eV above it.

## A tempting solution

The formation enthalpy of the model compound is

$$
\Delta H=-14.6-(-5.0)-(-9.0)=-0.6\ \text{eV}.
$$

This energy belongs to a formula unit of two atoms, and the vacancy removes one of them. In elemental carbon, an atom has energy $e(\mathrm{C})$. In the stoichiometric compound, silicon and carbon are present in equal numbers, so each carries half of the formation enthalpy. The chemical potential of carbon therefore runs from $e(\mathrm{C})$, when elemental carbon is present, down to $e(\mathrm{C})+\Delta H/2$, its value in the compound. The formation energy changes by $|\Delta H|/2=0.3$ eV.

## Where it fails

The faulty step is the equal division of $\Delta H$. Equilibrium with the crystal concerns whole formula units, because a perfect crystal grows by adding silicon and carbon together. Let $\mu_{\rm Si}$ and $\mu_{\rm C}$ be the amounts by which the energy of the surroundings rises when they receive one atom of silicon or carbon, and falls when they give one up. Growth by one formula unit then changes the total energy by $e(\mathrm{SiC})-\mu_{\rm Si}-\mu_{\rm C}$. If $\mu_{\rm Si}+\mu_{\rm C}$ were larger than $e(\mathrm{SiC})$, growth of the crystal would lower the energy. If it were smaller, the crystal would dissolve. Equilibrium requires

$$
\mu_{\rm Si}+\mu_{\rm C}=e(\mathrm{SiC}). \tag{1}
$$

This is one equation for two unknowns. Equilibrium with the crystal fixes the sum, and nothing in the composition says how the sum is divided.

The numbers show that the supposed lower end is not an end. Equal division gives $\mu_{\rm C}=-9.0-0.3=-9.3$ eV and $\mu_{\rm Si}=-5.0-0.3=-5.3$ eV. The sum is $-14.6$ eV, as equation (1) demands. But silicon is still 0.3 eV below its elemental value of $-5.0$ eV, so no elemental silicon would form. The surroundings can be made poorer in carbon and richer in silicon while the crystal survives. The tempting solution stopped halfway.

## The right solution

### How the surroundings enter the formation energy

To make the vacancy, a carbon atom is taken out of the crystal and given to the surroundings, whose energy rises by $\mu_{\rm C}$. For charge $q$, also $q$ electrons are moved from the defect to an electron reservoir at energy $E_V+E_F$. Adding the energies after the process and subtracting the energy before it gives

$$
E_f(q)=E_{\rm vac}(q)-E_{\rm bulk}+\mu_{\rm C}+q\,(E_V+E_F). \tag{2}
$$

The plus sign of $\mu_{\rm C}$ follows from the direction of transfer: the atom is received by the surroundings. For an atom put into the crystal the sign would be negative. Any correction for the finite size of the supercell is counted in $E_{\rm vac}(q)$.

At fixed $q$ and $E_F$, all terms except $\mu_{\rm C}$ are independent of the surroundings. The change in $E_f$ is therefore equal to the change in $\mu_{\rm C}$, and the remaining task is to find the range of $\mu_{\rm C}$.

### The two ends of the range

Elemental carbon must not precipitate. If $\mu_{\rm C}$ exceeded $e(\mathrm{C})$, atoms would lower their energy by leaving the surroundings to form elemental carbon. The same holds for silicon. Hence

$$
\mu_{\rm C}\le e(\mathrm{C}),\qquad \mu_{\rm Si}\le e(\mathrm{Si}). \tag{3}
$$

The second condition also limits carbon, through equation (1). Insert $\mu_{\rm Si}=e(\mathrm{SiC})-\mu_{\rm C}$:

$$
e(\mathrm{SiC})-\mu_{\rm C}\le e(\mathrm{Si})
\quad\Longrightarrow\quad
\mu_{\rm C}\ge e(\mathrm{SiC})-e(\mathrm{Si}).
$$

The definition of $\Delta H$ gives $e(\mathrm{SiC})-e(\mathrm{Si})=e(\mathrm{C})+\Delta H$. The allowed range is therefore

$$
e(\mathrm{C})+\Delta H\le\mu_{\rm C}\le e(\mathrm{C}). \tag{4}
$$

The upper end is the carbon-rich limit, where SiC coexists with elemental carbon. The lower end is the silicon-rich limit, where it coexists with elemental silicon. The width is

$$
e(\mathrm{C})-\left[e(\mathrm{C})+\Delta H\right]=-\Delta H=|\Delta H|,
$$

where the last equality uses $\Delta H<0$. With equation (2),

$$
E_f^{\text{C-rich}}(q)-E_f^{\text{Si-rich}}(q)=|\Delta H|. \tag{5}
$$

The whole formation enthalpy per formula unit appears, although one atom is removed. At the silicon-rich end, silicon has its elemental energy, so all of $\Delta H$ is assigned to carbon. At the carbon-rich end, all of it is assigned to silicon. The vacancy costs less under silicon-rich conditions, where the surroundings accept a carbon atom at lower energy.

### The same result without chemical potentials

Each limit corresponds to a balanced reaction. For a neutral vacancy in the supercell,

$$
\text{C-rich:}\quad \mathrm{Si_{32}C_{32}}\to\mathrm{Si_{32}C_{31}}+\mathrm{C},
$$

$$
\text{Si-rich:}\quad \mathrm{Si_{32}C_{32}}+\mathrm{Si}\to\mathrm{Si_{32}C_{31}}+\mathrm{SiC}.
$$

In the first, the released atom joins elemental carbon. In the second, it meets excess silicon and forms another unit of the compound. The reaction energies are

$$
E_{\rm vac}(0)+e(\mathrm{C})-E_{\rm bulk}
\quad\text{and}\quad
E_{\rm vac}(0)+e(\mathrm{SiC})-E_{\rm bulk}-e(\mathrm{Si}).
$$

Subtracting the second from the first removes both supercell energies and leaves $e(\mathrm{C})+e(\mathrm{Si})-e(\mathrm{SiC})=-\Delta H=|\Delta H|$. For a charged vacancy, the electron term is the same in both reactions and also cancels.

### Why a fixed composition permits a range

Consider $N_{\rm Si}$ silicon atoms and $N_{\rm C}$ carbon atoms that settle into the phases of lowest total energy. As much SiC forms as the scarcer element allows, and the excess remains elemental:

$$
E=\begin{cases}
N_{\rm C}\,e(\mathrm{SiC})+(N_{\rm Si}-N_{\rm C})\,e(\mathrm{Si}), & N_{\rm C}\le N_{\rm Si},\\[2pt]
N_{\rm Si}\,e(\mathrm{SiC})+(N_{\rm C}-N_{\rm Si})\,e(\mathrm{C}), & N_{\rm C}\ge N_{\rm Si}.
\end{cases}
$$

At fixed $N_{\rm Si}$, the slope with respect to $N_{\rm C}$ is $e(\mathrm{SiC})-e(\mathrm{Si})$ on the silicon-rich side and $e(\mathrm{C})$ on the carbon-rich side. At the 1:1 composition the energy has a kink, where the slope jumps by $|\Delta H|$.

Now let carbon be exchanged with a source at chemical potential $\mu_{\rm C}$. The quantity to be minimized is $E-\mu_{\rm C}N_{\rm C}$, whose slopes on the two sides are

$$
e(\mathrm{SiC})-e(\mathrm{Si})-\mu_{\rm C}
\quad\text{and}\quad
e(\mathrm{C})-\mu_{\rm C}.
$$

The minimum lies at the kink when the first slope is negative and the second positive, which is the interior of range (4). Thus a whole interval of $\mu_{\rm C}$ belongs to one composition. The word "stoichiometric" describes the position of the kink, and the growth conditions choose a slope within it.

This gives a numerical test of the range. For each value of $\mu_{\rm C}$ on a grid with step 0.01 eV, the minimum was sought among different carbon contents, with the phases free to form by energy minimization. The 1:1 composition won over an interval of 0.60 eV, in agreement with $|\Delta H|$ within the grid step.

## Numbers for the model

The carbon-rich limit has $\mu_{\rm C}=-9.0$ eV and, by equation (1), $\mu_{\rm Si}=-14.6+9.0=-5.6$ eV. The silicon-rich limit has $\mu_{\rm Si}=-5.0$ eV and $\mu_{\rm C}=-14.6+5.0=-9.6$ eV.

For the neutral vacancy, equation (2) gives

$$
\begin{aligned}
E_f^{\text{C-rich}}(0)&=-453.2+467.2-9.0=5.0\ \text{eV},\\
E_f^{\text{Si-rich}}(0)&=-453.2+467.2-9.6=4.4\ \text{eV}.
\end{aligned}
$$

For the charged vacancies, the electron reservoir is at $E_V+E_F=8.5$ eV. In the carbon-rich limit,

$$
\begin{aligned}
E_f^{\text{C-rich}}(+1)&=-462.8+467.2-9.0+8.5=3.9\ \text{eV},\\
E_f^{\text{C-rich}}(+2)&=-472.2+467.2-9.0+2(8.5)=3.0\ \text{eV}.
\end{aligned}
$$

Replacing $-9.0$ by $-9.6$ eV gives 3.3 and 2.4 eV in the silicon-rich limit. Each charge state changes by 0.6 eV, or 57.9 kJ/mol, twice the answer of the tempting solution.

These formation energies were also computed as differences of total energy, with the surroundings free to choose their phases before and after receiving the carbon atom. They agree with equation (2) at both ends, as the numerical output shows.

An error in $E_{\rm vac}(q)-E_{\rm bulk}$ shifts both limiting formation energies equally and leaves their difference unchanged. An error in $\Delta H$ enters the difference in full. The range can therefore be accurate when the formation energies themselves are not.

## What happens to the charge-transition levels

The transition level $\varepsilon(q/q')$ is the Fermi level, measured from $E_V$, at which charge states $q$ and $q'$ have equal formation energies. Equating the two forms of equation (2), the terms $\mu_{\rm C}$ and $-E_{\rm bulk}$ cancel:

$$
E_{\rm vac}(q)+q\,(E_V+\varepsilon)=E_{\rm vac}(q')+q'(E_V+\varepsilon).
$$

Collecting the terms in $E_V+\varepsilon$ gives $E_{\rm vac}(q)-E_{\rm vac}(q')=(q'-q)(E_V+\varepsilon)$, hence

$$
\varepsilon(q/q')=\frac{E_{\rm vac}(q)-E_{\rm vac}(q')}{q'-q}-E_V. \tag{6}
$$

For the model,

$$
\begin{aligned}
\varepsilon(+2/+1)&=\frac{-472.2+462.8}{1-2}-8.0=1.4\ \text{eV},\\
\varepsilon(+1/0)&=\frac{-462.8+453.2}{0-1}-8.0=1.6\ \text{eV}.
\end{aligned}
$$

Numerical crossings of the formation energies gave these levels at both ends of the range. On a plot of formation energy against Fermi level, a change of surroundings moves all the lines vertically by the same amount, so their crossings keep their horizontal positions. The lower envelope, which follows the most favourable charge state, also moves by $|\Delta H|$ at each fixed Fermi level. At $E_F=0.5$ eV, below both transition levels, that state is $q=+2$.

## Conditions under which the answer changes

### The Fermi level moves

In a real crystal the Fermi level follows from charge neutrality, and the concentrations of charged defects may depend on the surroundings. Suppose that $E_F$ rises by $\delta$ on going from the carbon-rich to the silicon-rich limit. The electron term of the silicon-rich formation energy is then larger by $q\delta$, and subtraction gives

$$
E_f^{\text{C-rich}}(q;E_F)-E_f^{\text{Si-rich}}(q;E_F+\delta)=|\Delta H|-q\delta. \tag{7}
$$

For $q=+2$ and an assumed rise of 0.1 eV, the change is $0.6-2(0.1)=0.4$ eV. This rise is chosen for illustration and is not derived from the model. A shift of this size needs charged native defects about as numerous as the dopants or free carriers; when they are far more dilute, $\delta$ is close to zero. The range of $\mu_{\rm C}$ is still 0.6 eV; part of its effect is offset by the electrons. For a neutral vacancy, $q=0$ and equation (5) survives the shift.

### Another compound is stable

Suppose that a hypothetical compound Si$_2$C also exists, with energy gain

$$
g=e(\mathrm{Si})+e(\mathrm{SiC})-e(\mathrm{Si_2C})>0
$$

for the reaction $\mathrm{Si}+\mathrm{SiC}\to\mathrm{Si_2C}$. It must not precipitate, so $2\mu_{\rm Si}+\mu_{\rm C}\le e(\mathrm{Si_2C})$. Subtracting equation (1) gives

$$
\mu_{\rm Si}\le e(\mathrm{Si_2C})-e(\mathrm{SiC})=e(\mathrm{Si})-g.
$$

This is stricter than the silicon condition in (3). The lower limit of $\mu_{\rm C}$ rises by $g$, and the width becomes $|\Delta H|-g$. SiC keeps a finite range if $g<|\Delta H|$. This is also the condition that the reaction $2\,\mathrm{SiC}\to\mathrm{Si_2C}+\mathrm{C}$ costs energy, since its reaction energy is

$$
e(\mathrm{Si_2C})+e(\mathrm{C})-2e(\mathrm{SiC})=-\Delta H-g=|\Delta H|-g.
$$

With $e(\mathrm{Si_2C})=-19.8$ eV, the gain is $g=-5.0-14.6+19.8=0.2$ eV, and the vacancy energy changes by $0.6-0.2=0.4$ eV. Energy minimization with the extra phase gives the same change. Here 0.4 eV is the true width of the range, whereas in the previous case the range kept its full width.

### The compound is unstable

If $\Delta H>0$, the lower limit in (4) lies above the upper one. For $e(\mathrm{SiC})=-13.8$ eV, $\Delta H=+0.2$ eV, and $\mu_{\rm C}$ would have to be at least $-8.8$ eV and at most $-9.0$ eV. No value satisfies both conditions, and the numerical scan finds no interval in which the 1:1 composition wins. The magnitude sign in equation (5) must not be used to assign a range to such a compound.

### Finite temperature

At finite temperature and pressure, the stability conditions (1) and (3) hold with the Gibbs energy of each bulk phase in place of $e$. If the competing phases remain pure elements, the same algebra gives a range equal to the magnitude of the Gibbs energy of formation at that temperature and pressure. If the silicon phase dissolves a fraction $x$ of carbon, as a melt can, the upper limit of $\mu_{\rm Si}$ is lowered, by $-k_BT\ln(1-x)$ for an ideal solution, and the range is narrower by that amount. The Gibbs energy of formation equals the formation enthalpy at the same temperature and pressure only when the entropy term in the reaction $\mathrm{Si}+\mathrm{C}\to\mathrm{SiC}$ can be neglected. For real silicon carbide at high temperature it cannot: room-temperature standard entropies put the term near 0.1 eV at 1600 K, and it is much larger once silicon has melted.

## Computed values

```
INPUTS (round model parameters)
e(Si), per atom: -5.0 eV
e(C), per atom: -9.0 eV
e(SiC), per formula unit: -14.6 eV
Formula units in supercell: 32
E_bulk, perfect supercell: -467.2 eV
E_vac, charge +0: -453.2 eV
E_vac, charge +1: -462.8 eV
E_vac, charge +2: -472.2 eV
Valence-band edge E_V: 8.0 eV
Fermi level E_F above E_V: 0.5 eV
STABILITY RANGE
Formation enthalpy dH: -0.60 eV per formula unit
|dH| converted: 57.9 kJ/mol
C-rich: mu_C = -9.00 eV, mu_Si = -5.60 eV
Si-rich: mu_C = -9.60 eV, mu_Si = -5.00 eV
Window width from mu_C scan (step 0.01 eV): 0.60 eV
VACANCY FORMATION ENERGIES (from total-energy differences)
q = +0: C-rich 5.00 eV, Si-rich 4.40 eV, change 0.60 eV
q = +1: C-rich 3.90 eV, Si-rich 3.30 eV, change 0.60 eV
q = +2: C-rich 3.00 eV, Si-rich 2.40 eV, change 0.60 eV
Range over 19 surroundings, q = 0: 0.60 eV
TRANSITION LEVELS above E_V
level (+2/+1): C-rich 1.40 eV, Si-rich 1.40 eV
level (+1/+0): C-rich 1.60 eV, Si-rich 1.60 eV
LIMITS OF THE RESULT
Fermi-level rise from C-rich to Si-rich: 0.10 eV
Change for q = +2 with that rise: 0.40 eV
Hypothetical e(Si2C), per formula unit: -19.8 eV
Energy gain of Si + SiC -> Si2C: 0.20 eV
Change for q = 0 with Si2C present: 0.40 eV
Window from scan with Si2C present: 0.40 eV
Unstable compound: e(SiC) = -13.8 eV, dH = +0.20 eV
Window from scan for unstable compound: 0.00 eV
```
